# Why the squared index of hBN is not its capacitor permittivity: a numerical check

```python
"""
Result under test: for a layered film with its layers parallel to the plates,
normal-incidence light gives n^2 = eps_x(optical), whereas a wide capacitor
gives C/A = eps0*eps_z(static)/d. These are different material responses.

x: in-plane axis; z: layer normal; d: film thickness; eps: relative permittivity.
eps_inf: electronic permittivity far below electronic resonance, ions fixed.
TO, LO: transverse and longitudinal lattice energies.
Model inputs are rough, round values in the regime of hexagonal boron nitride.
The 10 eV electronic resonances are effective model values: strong in-plane
absorption in hBN begins near 6 eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

# Energies in eV.
in_plane = dict(eps_inf=4.6, electron=10.0, TO=0.170, LO=0.200)
normal = dict(eps_inf=3.0, electron=10.0, TO=0.097, LO=0.103)
wavelength_nm = 633.0
thickness_nm = 10.0
side_nm = 10000.0
frequency_hz = 1.0e4
temperature_k = 300.0
bias_v = 0.1
barrier_ev = 3.0
mass_ratio = 0.5
electrode_kinetic_ev = 5.0
breakdown_mv_cm = 10.0
gap_nm = 0.1
layer_nm = 0.33
aperture = 0.5


def permittivity(axis, energy):
    electronic = (axis["eps_inf"] - 1) / (1 - (energy / axis["electron"])**2)
    strength = axis["eps_inf"] * ((axis["LO"] / axis["TO"])**2 - 1)
    lattice = strength / (1 - (energy / axis["TO"])**2)
    return 1 + electronic + lattice


photon_ev = const.h * const.c / (wavelength_nm * 1e-9 * const.e)
x_opt = permittivity(in_plane, photon_ev)
z_opt = permittivity(normal, photon_ev)
x_static = permittivity(in_plane, 0.0)
z_static = permittivity(normal, 0.0)
probe_ev = const.h * frequency_hz / const.e
assert abs(permittivity(normal, probe_ev) / z_static - 1) < 1e-12

# Oscillator response from time integration, separating forced and free motion.
def driven_amplitude(ratio):
    end = max(40.0, 4 * np.pi / ratio)
    times = np.linspace(0, end, 4000)
    motion = solve_ivp(lambda t, y: [y[1], -y[0] + np.cos(ratio * t)],
                       (0, end), [0, 0], t_eval=times, method="DOP853",
                       rtol=1e-9, atol=1e-12)
    basis = np.column_stack([np.cos(ratio * times), np.cos(times)])
    return np.linalg.lstsq(basis, motion.y[0], rcond=None)[0][0]


for ratio in (0.05, photon_ev / in_plane["electron"],
              photon_ev / in_plane["TO"], photon_ev / normal["TO"]):
    expected = 1 / (1 - ratio**2)
    assert abs(driven_amplitude(ratio) / expected - 1) < 1e-4
ion_response_x = driven_amplitude(photon_ev / in_plane["TO"])
ion_response_z = driven_amplitude(photon_ev / normal["TO"])

# The zero of the full response must lie at LO, apart from electronic dispersion.
for axis in (in_plane, normal):
    zero = brentq(lambda e: permittivity(axis, e),
                  axis["TO"] * 1.0001, axis["LO"] * 1.2)
    assert abs(zero / axis["LO"] - 1) < 1e-3

# Refractive indices from the vector wave equation.
def squared_indices(eps_x, eps_z, angle):
    direction = np.array([np.sin(angle), 0, np.cos(angle)])
    transverse = np.eye(3) - np.outer(direction, direction)
    root = np.diag(1 / np.sqrt([eps_x, eps_x, eps_z]))
    inverse_n2 = np.linalg.eigvalsh(root @ transverse @ root)
    return np.sort(1 / inverse_n2[1:])


n_squared = squared_indices(x_opt, z_opt, 0.0)[0]
for trial_z in (z_opt, 2 * z_opt, 9.0):
    assert np.allclose(squared_indices(x_opt, trial_z, 0), x_opt, rtol=1e-12)
for angle in (0.4, 1.0, np.pi / 2):
    extra = 1 / (np.cos(angle)**2 / x_opt + np.sin(angle)**2 / z_opt)
    assert np.allclose(squared_indices(x_opt, z_opt, angle),
                       sorted([x_opt, extra]), rtol=1e-11)
index = np.sqrt(n_squared)

# Tilted p-polarized ray: isotropic analysis would infer kz^2 + q^2 if kz itself
# is measured, as from fringes. This needs a film much thicker than 10 nm; the shift
# does not apply to an isotropic reflectance fit of the 10 nm film.
def p_wave_determinant(kz2):
    kz = np.sqrt(kz2)
    return np.linalg.det([[x_opt - kz2, aperture * kz],
                          [aperture * kz, z_opt - aperture**2]])


tilted_kz2 = brentq(p_wave_determinant, 0.1, 10.0)
aperture_shift = tilted_kz2 + aperture**2 - x_opt
assert abs(aperture_shift + aperture**2 * (x_opt / z_opt - 1)) < 1e-9

# Capacitance per eps0 and unit depth; lengths are in film thicknesses.
def film_capacitance(eps_x, eps_z_rows, plate, cells, open_length=6):
    columns = (plate + open_length) * cells
    nodes = np.arange((columns + 1) * (cells + 1)).reshape(columns + 1, -1)
    weight_x = np.ones(columns + 1)
    weight_x[[0, -1]] = 0.5
    weight_z = np.ones(cells + 1)
    weight_z[[0, -1]] = 0.5
    vertical = weight_x[:, None] * np.broadcast_to(eps_z_rows, cells)
    horizontal = eps_x * np.broadcast_to(weight_z, (columns, cells + 1))
    start = np.r_[nodes[:, :-1].ravel(), nodes[:-1].ravel()]
    finish = np.r_[nodes[:, 1:].ravel(), nodes[1:].ravel()]
    link = np.r_[vertical.ravel(), horizontal.ravel()]
    count = len(link)
    rows = np.r_[np.arange(count), np.arange(count)]
    difference = coo_matrix((np.r_[-np.ones(count), np.ones(count)],
                             (rows, np.r_[start, finish])),
                            shape=(count, nodes.size)).tocsr()
    matrix = (difference.T @ diags(link) @ difference).tocsr()
    potential = np.zeros(nodes.size)
    top_plate = nodes[:plate * cells + 1, -1]
    potential[top_plate] = 1
    free = np.ones(nodes.size, dtype=bool)
    free[nodes[:, 0]] = False
    free[top_plate] = False
    load = -(matrix @ potential)[free]
    potential[free] = spsolve(matrix[free][:, free].tocsc(), load)
    return np.sum(link * (difference @ potential)**2)


for trial_x in (x_static, 2.0):
    slope = (film_capacitance(trial_x, z_static, 6, 16)
             - film_capacitance(trial_x, z_static, 4, 16)) / 2
    assert abs(slope / z_static - 1) < 1e-4
edge_coarse = film_capacitance(x_static, z_static, 4, 16) / z_static - 4
edge_fine = film_capacitance(x_static, z_static, 4, 32) / z_static - 4
edge_numeric = 2 * edge_fine - edge_coarse
edge_formula = 2 * np.log(2) / np.pi * np.sqrt(x_static / z_static)
assert abs(edge_numeric - edge_formula) < 0.01

# A vacuum gap is a dielectric in series with the film.
def series_permittivity(lengths, values):
    lengths = np.asarray(lengths)
    return lengths.sum() / np.sum(lengths / np.asarray(values))


gap_profile = np.full(16, z_static)
gap_profile[-1] = 1
gap_slope = (film_capacitance(x_static, gap_profile, 6, 16)
             - film_capacitance(x_static, gap_profile, 4, 16)) / 2
assert abs(gap_slope / series_permittivity([15, 1], [z_static, 1]) - 1) < 1e-3
gap_eps = series_permittivity([thickness_nm, gap_nm], [z_static, 1])

# Air edge-field estimate: strip over ground, checked by its surface charge.
def air_fringe(width_over_height):
    return 2 / np.pi * (1 + np.log(np.pi * width_over_height))


def log_integral(distance, offset):
    value = distance * np.log(distance**2 + offset**2) / 2 - distance
    if offset:
        value = value + offset * np.arctan(distance / offset)
    return value


strip_width = 100.0
panel_edges = -strip_width / 2 * np.cos(np.linspace(0, np.pi, 401))
centres = (panel_edges[1:] + panel_edges[:-1]) / 2
separation = centres[:, None] - panel_edges[None, :]
kernel = log_integral(separation, 0) - log_integral(separation, 2.0)
influence = -(kernel[:, :-1] - kernel[:, 1:]) / (2 * np.pi)
charge = np.linalg.solve(influence, np.ones(len(centres)))
strip_capacitance = np.sum(charge * np.diff(panel_edges))
assert abs(strip_capacitance - strip_width - air_fringe(strip_width)) < 0.15
aspect = side_nm / thickness_nm
film_edge_percent = 100 * 4 * edge_formula / aspect
air_edge_percent = 100 * 2 * air_fringe(aspect) / (z_static * aspect)

# Electron tunnelling through the biased film.
wave_factor = (2 * const.m_e * mass_ratio * const.e * 1e-18 / const.hbar**2)
k_in = np.sqrt(wave_factor * electrode_kinetic_ev)
k_out = np.sqrt(wave_factor * (electrode_kinetic_ev + bias_v))


def decay_squared(z):
    return wave_factor * (barrier_ev - bias_v * z / thickness_nm)


wave = solve_ivp(lambda z, y: [y[1], decay_squared(z) * y[0]],
                 (thickness_nm, 0), np.array([1, 1j * k_out]),
                 method="DOP853", rtol=1e-9, atol=1e-11)
incident = (wave.y[0, -1] + wave.y[1, -1] / (1j * k_in)) / 2
transmission = k_out / k_in / abs(incident)**2
exponent = 2 * quad(lambda z: np.sqrt(decay_squared(z)), 0, thickness_nm)[0]
kappa2 = decay_squared(thickness_nm / 2)
matching = 16 * k_in**2 * kappa2 / (k_in**2 + kappa2)**2
assert abs(np.log(transmission) + exponent - np.log(matching)) < 0.1

# All transverse channels receive the normal-incidence transmission: overestimate
# for electrodes at zero temperature. Thermally excited carriers are left out.
fermi_k2 = 2 * const.m_e * electrode_kinetic_ev * const.e / const.hbar**2
conductance = 2 * const.e**2 / const.h * fermi_k2 / (4 * np.pi) * transmission

# Capacitance, false thickness and sizes of neglected effects.
cap_true = const.epsilon_0 * z_static / (thickness_nm * 1e-9)
cap_wrong = const.epsilon_0 * n_squared / (thickness_nm * 1e-9)
false_thickness = const.epsilon_0 * n_squared / cap_true * 1e9
leak_ratio = conductance / (2 * np.pi * frequency_hz * cap_true)
field_mv_cm = bias_v / (thickness_nm * 1e-7) / 1e6
softened_shift = (z_static - normal["eps_inf"]) * (1 / 0.99**2 - 1)
thermal_ev = const.k * temperature_k / const.e
phonon_number = 1 / np.expm1(normal["TO"] / thermal_ev)
accidental_ratio = np.sqrt(n_squared / normal["eps_inf"])
accidental = dict(normal, LO=normal["TO"] * accidental_ratio)
assert abs(permittivity(accidental, 0) - n_squared) < 1e-10
assert x_static > n_squared > z_static > z_opt
assert abs(x_static - z_static) > abs(n_squared - z_static)
assert leak_ratio < 1e-20 and field_mv_cm < breakdown_mv_cm

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough hBN-like model)")
for name, axis in (("in-plane", in_plane), ("normal", normal)):
    show(name + " electronic permittivity", axis["eps_inf"])
    show(name + " electronic resonance", axis["electron"], "eV")
    show(name + " TO energy", 1000 * axis["TO"], "meV")
    show(name + " LO energy", 1000 * axis["LO"], "meV")
show("wavelength", wavelength_nm, "nm")
show("film thickness", thickness_nm, "nm")
show("square plate side", side_nm / 1000, "um")
show("capacitor frequency", frequency_hz / 1000, "kHz")
show("temperature", temperature_k, "K")
show("bias", bias_v, "V")
print("RESULTS")
show("photon energy", photon_ev, "eV")
show("ion response at photon/static, in-plane", ion_response_x)
show("ion response at photon/static, normal", ion_response_z)
show("normal-incidence index n", index)
show("n squared = in-plane optical eps", n_squared)
show("in-plane static eps", x_static)
show("normal optical eps", z_opt)
show("normal static eps", z_static)
show("LO/TO ratio, normal", normal["LO"] / normal["TO"])
show("LO/TO ratio for accidental agreement", accidental_ratio)
show("correct capacitance", cap_true * 100, "uF/cm2")
show("capacitance from n squared", cap_wrong * 100, "uF/cm2")
show("capacitance overestimate", 100 * (n_squared / z_static - 1), "%")
show("false thickness from true capacitance", false_thickness, "nm")
print("NEGLECTED EFFECTS")
show("edge width computed / thickness", edge_numeric)
show("edge width formula / thickness", edge_formula)
show("film edge addition to capacitance", film_edge_percent, "%", 2)
show("air edge addition, estimate", air_edge_percent, "%", 2)
show("assumed residual gap", gap_nm, "nm")
show("apparent eps with gap, using film + gap thickness", gap_eps)
show("gap change in eps, using film + gap thickness", 100 * (gap_eps / z_static - 1), "%", 2)
show("assumed layer spacing", layer_nm, "nm")
show("one-layer thickness error", 100 * layer_nm / thickness_nm, "%", 2)
show("numerical aperture", aperture)
show("shift of n squared inferred from fringes (thick film) at aperture edge", aperture_shift)
show("thermal phonon number, normal TO", phonon_number, digits=2)
show("eps shift for 1% TO softening", softened_shift, digits=2)
show("tunnel barrier", barrier_ev, "eV")
show("tunnel mass / electron mass", mass_ratio)
show("electrode kinetic energy", electrode_kinetic_ev, "eV")
show("log10 tunnel transmission", np.log10(transmission))
show("log10 tunnel/capacitive current, zero-temperature overestimate", np.log10(leak_ratio), digits=3)
show("applied field", field_mv_cm, "MV/cm")
show("rough breakdown field", breakdown_mv_cm, "MV/cm")
print("PASS")
```

It prints:

```
INPUTS (rough hBN-like model)
in-plane electronic permittivity: 4.6
in-plane electronic resonance: 10 eV
in-plane TO energy: 170 meV
in-plane LO energy: 200 meV
normal electronic permittivity: 3
normal electronic resonance: 10 eV
normal TO energy: 97 meV
normal LO energy: 103 meV
wavelength: 633 nm
film thickness: 10 nm
square plate side: 10 um
capacitor frequency: 10 kHz
temperature: 300 K
bias: 0.1 V
RESULTS
photon energy: 1.959 eV
ion response at photon/static, in-plane: -0.00759
ion response at photon/static, normal: -0.002459
normal-incidence index n: 2.175
n squared = in-plane optical eps: 4.73
in-plane static eps: 6.367
normal optical eps: 3.079
normal static eps: 3.383
LO/TO ratio, normal: 1.062
LO/TO ratio for accidental agreement: 1.256
correct capacitance: 0.2995 uF/cm2
capacitance from n squared: 0.4188 uF/cm2
capacitance overestimate: 39.84 %
false thickness from true capacitance: 13.98 nm
NEGLECTED EFFECTS
edge width computed / thickness: 0.6053
edge width formula / thickness: 0.6054
film edge addition to capacitance: 0.24 %
air edge addition, estimate: 0.34 %
assumed residual gap: 0.1 nm
apparent eps with gap, using film + gap thickness: 3.305
gap change in eps, using film + gap thickness: -2.3 %
assumed layer spacing: 0.33 nm
one-layer thickness error: 3.3 %
numerical aperture: 0.5
shift of n squared inferred from fringes (thick film) at aperture edge: -0.1341
thermal phonon number, normal TO: 0.024
eps shift for 1% TO softening: 0.0078
tunnel barrier: 3 eV
tunnel mass / electron mass: 0.5
electrode kinetic energy: 5 eV
log10 tunnel transmission: -53.47
log10 tunnel/capacitive current, zero-temperature overestimate: -40.8
applied field: 0.1 MV/cm
rough breakdown field: 10 MV/cm
PASS
```
